# Electronegativity, electron affinity and charge transfer between F⁻ and Cl: a program that tests the result

```python
"""
Result under test: F- + Cl -> F + Cl- releases D = A(Cl) - A(F), about 0.2 eV,
although fluorine has the higher electronegativity.
A = E(atom)-E(anion): electron affinity; I = E(cation)-E(atom): ionization energy
chi = (I+A)/2: Mulliken electronegativity; eta = I-A
J, K: Coulomb and exchange integrals of two different p orbitals of the anion
zeta: spin-orbit coupling of the p shell; q: electronic partition function
K_eq: forward rate coefficient / reverse rate coefficient
Computed energies are in hartree until multiplied by EV; printed ones are in eV.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"  # must precede the numerical imports
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from pyscf import ao2mo, cc, gto, lib, mp, scf
from pyscf.data.elements import MASSES

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_PM = const.physical_constants["Bohr radius"][0] * 1e12
KB = const.k / const.e
NUCLEAR_CHARGE = {"F": 9, "Cl": 17}
FROZEN_CORE = {"F": 1, "Cl": 5}
SPECIES = {"anion": (-1, 0), "atom": (0, 1), "cation": (1, 2)}
integral_cache = {}


def mean_field(symbol, kind, basis, scalar_relativity=False):
    charge, spin = SPECIES[kind]
    mol = gto.M(atom=f"{symbol} 0 0 0", charge=charge, spin=spin,
                basis=basis, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    if scalar_relativity:
        mf = mf.sfx2c1e()
    # Electron repulsion integrals do not depend on the charge state.
    key = (symbol, basis)
    if key not in integral_cache:
        integral_cache[key] = mol.intor("int2e", aosym="s8")
    mf._eri = integral_cache[key]
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    if spin:
        s = spin / 2
        assert abs(mf.spin_square()[0] - s * (s + 1)) < 0.03
    return mf


def mp2_correlation(symbol, mf):
    return mp.MP2(mf, frozen=FROZEN_CORE[symbol]).kernel(with_t2=False)[0]


def correlated_energies(symbol, kind):
    """HF, MP2, CCSD(T) in triple zeta, and the basis-corrected energy."""
    mf_t = mean_field(symbol, kind, "aug-cc-pvtz")
    mp2_t = mp2_correlation(symbol, mf_t)
    values = {"hf": mf_t.e_tot, "mp2": mf_t.e_tot + mp2_t}
    if kind == "cation":
        return values, mf_t, None
    coupled = cc.CCSD(mf_t, frozen=FROZEN_CORE[symbol])
    coupled.conv_tol = 1e-6
    coupled.conv_tol_normt = 1e-4
    coupled.kernel()
    assert coupled.converged
    corr_t = coupled.e_corr + coupled.ccsd_t()
    mf_q = mean_field(symbol, kind, "aug-cc-pvqz")
    mp2_q = mp2_correlation(symbol, mf_q)
    # correlation energy error taken to fall as (cardinal number)^-3
    mp2_limit = (64 * mp2_q - 27 * mp2_t) / 37
    values["triple"] = mf_t.e_tot + corr_t
    values["best"] = mf_q.e_tot + mp2_limit + corr_t - mp2_t
    return values, mf_t, coupled


def anion_shell(symbol, mf):
    """Frozen-orbital energies, shell size and central-field spin-orbit zeta."""
    mol = mf.mol
    nocc = mol.nelectron // 2
    occupied = mf.mo_coeff[:, :nocc]
    p_orbitals = occupied[:, -3:]
    full = occupied @ occupied.T
    pairs = [np.outer(p_orbitals[:, i], p_orbitals[:, i]) for i in range(2)]
    functional = scf.UHF(mol)
    functional._eri = mf._eri
    e6 = functional.energy_tot(dm=np.array([full, full]))
    e5 = functional.energy_tot(dm=np.array([full, full - pairs[0]]))
    e4 = functional.energy_tot(dm=np.array([full, full - pairs[0] - pairs[1]]))
    eri = ao2mo.kernel(mf._eri, p_orbitals, compact=False).reshape(3, 3, 3, 3)
    repulsion = eri[0, 0, 1, 1] - eri[0, 1, 0, 1]
    assert abs(e6 + e4 - 2 * e5 - repulsion) < 1e-6
    # The orbital energy converges more slowly than the total energy.
    assert abs(e5 - e6 + mf.get_fock().dot(p_orbitals[:, 0])
               .dot(p_orbitals[:, 0])) < 1e-6
    r2 = mol.intor("int1e_r2")
    radius = np.sqrt(p_orbitals[:, 0] @ r2 @ p_orbitals[:, 0])

    r = np.geomspace(1e-5, 40, 6000)
    direction = np.array([1.0, 2.0, 2.0]) / 3
    ao = mol.eval_gto("GTOval", r[:, None] * direction)
    density = 2 * np.sum((ao @ occupied) ** 2, axis=1)
    radial_p2 = 4 * np.pi / 3 * np.sum((ao @ p_orbitals) ** 2, axis=1)
    enclosed = cumulative_trapezoid(4 * np.pi * r**2 * density, r, initial=0)
    assert abs(enclosed[-1] - mol.nelectron) < 1e-3
    assert abs(trapezoid(radial_p2 * r**2, r) - 1) < 1e-3
    force_over_r = (NUCLEAR_CHARGE[symbol] - enclosed) / r**3
    zeta = const.alpha**2 / 2 * trapezoid(radial_p2 * r**2 * force_over_r, r)
    return {"frozen": (e5 - e6) * EV, "repulsion": repulsion * EV,
            "radius": radius * BOHR_PM, "zeta": zeta * EV}


data = {}
for symbol in ("F", "Cl"):
    energies = {}
    for kind in SPECIES:
        energies[kind], mf, coupled = correlated_energies(symbol, kind)
        if kind == "anion":
            item = anion_shell(symbol, mf)
            root = coupled.ipccsd(nroots=1)[0]
            item["eom"] = float(np.min(np.real(root))) * EV
    for level in ("hf", "triple", "best"):
        item["A_" + level] = EV * (energies["atom"][level]
                                   - energies["anion"][level])
    item["I"] = EV * (energies["cation"]["mp2"] - energies["atom"]["mp2"])
    item["chi"] = (item["I"] + item["A_best"]) / 2
    item["eta"] = item["I"] - item["A_best"]
    affinity = []
    for relativity in (False, True):
        pair = [mean_field(symbol, kind, "unc-aug-cc-pvdz", relativity).e_tot
                for kind in ("atom", "anion")]
        affinity.append((pair[0] - pair[1]) * EV)
    item["scalar"] = affinity[1] - affinity[0]
    item["A_final"] = item["A_best"] + item["scalar"] - item["zeta"] / 2
    item["split"] = 1.5 * item["zeta"]
    data[symbol] = item
    integral_cache.clear()

f, cl = data["F"], data["Cl"]
gap = {name: cl[name] - f[name] for name in
       ("frozen", "A_hf", "A_triple", "A_best", "eom", "A_final")}
D = gap["A_final"]

# Electronegativity and affinity have opposite orders.
assert f["chi"] > cl["chi"] and f["I"] > cl["I"]
assert 0.12 < D < 0.30
assert (f["eta"] - cl["eta"]) / 2 > f["chi"] - cl["chi"] > 0
assert f["radius"] < cl["radius"] and f["repulsion"] > cl["repulsion"]
assert gap["frozen"] < 0 < gap["A_hf"]
assert gap["A_best"] < gap["A_hf"]
# A direct detachment calculation omits triples, hence the broad tolerance.
assert gap["eom"] > 0
assert all(abs(x["eom"] - x["A_triple"]) < 0.5 for x in (f, cl))

# Fine structure of one p hole: diagonalize -L.S for l=1, s=1/2.
root2 = np.sqrt(2)
l_plus = np.array([[0, root2, 0], [0, 0, root2], [0, 0, 0]])
s_plus = np.array([[0, 1], [0, 0]])
ls = (np.kron(np.diag([1, 0, -1]), np.diag([0.5, -0.5]))
      + 0.5 * (np.kron(l_plus, s_plus.T) + np.kron(l_plus.T, s_plus)))
hole_levels = np.linalg.eigvalsh(-ls)
assert np.allclose(hole_levels, [-0.5] * 4 + [1.0] * 2)


def partition(split, temperature):
    return 4 + 2 * np.exp(-split / (KB * temperature))


def equilibrium(temperature, energy=D):
    return (partition(f["split"], temperature)
            / partition(cl["split"], temperature)
            * np.exp(energy / (KB * temperature)))


def thermal_rate(start_split, end_split, release, strengths, temperature):
    """Common-factor-free rate from arbitrary reversible collision strengths."""
    kinetic = np.linspace(0, 3, 60001)
    total = 0
    for i, start in enumerate((0, start_split)):
        for j, end in enumerate((0, end_split)):
            final = np.maximum(kinetic + start - end + release, 0)
            strength = strengths[i, j] * kinetic * final / (1 + kinetic + final)
            weight = np.exp(-(kinetic + start) / (KB * temperature))
            total += trapezoid(strength * weight, kinetic)
    return total / partition(start_split, temperature)


strengths = np.array([[1.0, 0.3], [0.5, 2.0]])
for temperature in (300, 500, 1000):
    forward = thermal_rate(cl["split"], f["split"], D, strengths, temperature)
    reverse = thermal_rate(f["split"], cl["split"], -D, strengths.T, temperature)
    assert abs(forward / reverse / equilibrium(temperature) - 1) < 1e-3

# Threshold for Cl- hitting F at rest, found from momentum conservation.
m_f, m_cl = MASSES[9], MASSES[17]
threshold = D * (m_f + m_cl) / m_f


def surplus(lab_energy):
    momentum = np.sqrt(2 * m_cl * lab_energy)
    least = minimize_scalar(lambda p: p**2 / (2 * m_cl)
                            + (momentum - p)**2 / (2 * m_f)).fun
    return lab_energy - least - D


assert abs(brentq(surplus, 0.01, 5) - threshold) < 1e-5

# Rough plasma conditions and the sizes of neglected environmental effects.
electron_temperature, electron_density, drift = 3.0, 1e16, 100.0
debye = np.sqrt(const.epsilon_0 * electron_temperature
                / (electron_density * const.e))
screening = const.e / (4 * np.pi * const.epsilon_0 * debye)
reduced_mass = m_f * m_cl / (m_f + m_cl) * const.atomic_mass
directed = reduced_mass * drift**2 / (2 * const.e)
assert screening < 0.01 * D and directed < 0.05 * D

print("Affinities: valence CCSD(T), MP2 basis correction")
print("Ionization energies: valence MP2, triple zeta")
rows = [("ionization energy I", "I", "eV"),
        ("affinity A, no relativity", "A_best", "eV"),
        ("Mulliken electronegativity chi", "chi", "eV"),
        ("eta = I - A", "eta", "eV"),
        ("rms p radius in anion", "radius", "pm"),
        ("frozen p repulsion J-K", "repulsion", "eV"),
        ("frozen-orbital detachment", "frozen", "eV"),
        ("relaxed HF affinity", "A_hf", "eV"),
        ("CCSD(T) triple-zeta affinity", "A_triple", "eV"),
        ("EOM-CCSD detachment", "eom", "eV"),
        ("scalar relativity change in A", "scalar", "eV"),
        ("spin-orbit zeta, estimated", "zeta", "eV"),
        ("fine-structure splitting", "split", "eV"),
        ("final affinity A", "A_final", "eV")]
for label, key, unit in rows:
    print(f"{label}: F {f[key]:.3f}, Cl {cl[key]:.3f} {unit}")
print(f"chi(F)-chi(Cl): {f['chi'] - cl['chi']:.3f} eV")
print(f"[eta(F)-eta(Cl)]/2: {(f['eta'] - cl['eta']) / 2:.3f} eV")
for label, key in (("frozen orbitals", "frozen"), ("relaxed HF", "A_hf"),
                   ("CCSD(T) triple zeta", "A_triple"),
                   ("basis corrected", "A_best"), ("EOM-CCSD", "eom")):
    print(f"Cl minus F, {label}: {gap[key]:.3f} eV")
print(f"scalar relativity change in D: {cl['scalar'] - f['scalar']:.4f} eV")
print(f"spin-orbit change in D: {(f['zeta'] - cl['zeta']) / 2:.4f} eV")
print(f"FINAL energy released D: {D:.3f} eV")
print(f"FINAL energy released D: {D * const.e * const.N_A / 1000:.1f} kJ/mol")
for temperature in (300, 500, 1000):
    print(f"T = {temperature} K: kT = {KB * temperature:.4f} eV, "
          f"K_eq = {equilibrium(temperature):.3g}")
error = 0.03
print(f"energy error considered: {error:.2f} eV")
print(f"K_eq factor from it at 500 K: {np.exp(error / (KB * 500)):.2f}")
print(f"masses: F {m_f:.3f}, Cl {m_cl:.3f} u")
print(f"reverse threshold, Cl- on resting F: {threshold:.3f} eV")
print(f"electron temperature: {electron_temperature:.1f} eV")
print(f"electron density: {electron_density:.1e} m^-3")
print(f"Debye length: {debye * 1e6:.0f} micrometres")
print(f"screening energy, cancels in D: {screening:.2e} eV")
print(f"ion drift speed: {drift:.0f} m/s")
print(f"directed relative energy: {directed:.2e} eV")
print("done: every assertion held")
```

Output:

```
Affinities: valence CCSD(T), MP2 basis correction
Ionization energies: valence MP2, triple zeta
ionization energy I: F 17.312, Cl 12.766 eV
affinity A, no relativity: F 3.448, Cl 3.666 eV
Mulliken electronegativity chi: F 10.380, Cl 8.216 eV
eta = I - A: F 13.864, Cl 9.099 eV
rms p radius in anion: F 78.692, Cl 119.701 pm
frozen p repulsion J-K: F 18.935, Cl 11.117 eV
frozen-orbital detachment: F 4.924, Cl 4.091 eV
relaxed HF affinity: F 1.195, Cl 2.381 eV
CCSD(T) triple-zeta affinity: F 3.312, Cl 3.506 eV
EOM-CCSD detachment: F 3.318, Cl 3.600 eV
scalar relativity change in A: F -0.012, Cl -0.018 eV
spin-orbit zeta, estimated: F 0.032, Cl 0.061 eV
fine-structure splitting: F 0.048, Cl 0.092 eV
final affinity A: F 3.420, Cl 3.618 eV
chi(F)-chi(Cl): 2.164 eV
[eta(F)-eta(Cl)]/2: 2.383 eV
Cl minus F, frozen orbitals: -0.833 eV
Cl minus F, relaxed HF: 1.186 eV
Cl minus F, CCSD(T) triple zeta: 0.194 eV
Cl minus F, basis corrected: 0.218 eV
Cl minus F, EOM-CCSD: 0.283 eV
scalar relativity change in D: -0.0058 eV
spin-orbit change in D: -0.0148 eV
FINAL energy released D: 0.198 eV
FINAL energy released D: 19.1 kJ/mol
T = 300 K: kT = 0.0259 eV, K_eq = 2.25e+03
T = 500 K: kT = 0.0431 eV, K_eq = 109
T = 1000 K: kT = 0.0862 eV, K_eq = 10.9
energy error considered: 0.03 eV
K_eq factor from it at 500 K: 2.01
masses: F 18.998, Cl 35.450 u
reverse threshold, Cl- on resting F: 0.567 eV
electron temperature: 3.0 eV
electron density: 1.0e+16 m^-3
Debye length: 129 micrometres
screening energy, cancels in D: 1.12e-05 eV
ion drift speed: 100 m/s
directed relative energy: 6.41e-04 eV
done: every assertion held
```
